# Klemens linewidth of an optical phonon decaying into two half-frequency phonons: a numerical check

```python
"""Klemens linewidth of an optical phonon decaying into two half-frequency phonons.

Result under test: Gamma(T) = Gamma0 * [1 + 2 n(w0/2)], where
  Gamma  = full width at half maximum = relaxation rate of the phonon number,
  Gamma0 = the same width at zero temperature,
  w0     = optical phonon frequency, n(w) = Planck occupation at temperature T.
Frequencies and rates are in cm^-1 (rate divided by 2 pi c); in the model
dynamics hbar = 1 and time is in the reciprocal unit.
"""
import numpy as np
from scipy import constants as const

KELVIN_PER_CM = 100 * const.h * const.c / const.k


def bose(wavenumber, temperature):
    return 1 / np.expm1(KELVIN_PER_CM * wavenumber / temperature)


def klemens_factor(w0, temperature):
    return 1 + 2 * bose(w0 / 2, temperature)


def boltzmann_mean(wavenumber, temperature):
    """Mean occupation from an explicit sum over oscillator levels."""
    levels = np.arange(600)
    p = np.exp(-KELVIN_PER_CM * wavenumber / temperature * levels)
    return np.sum(levels * p) / np.sum(p)


def net_decay_factor(products, temperature):
    """Stimulated decay minus recombination, from explicit level sums."""
    means = np.array([boltzmann_mean(w, temperature) for w in products])
    return np.prod(means + 1) - np.prod(means)


# Rough round parameters in the regime of a Raman-active mode of HfO2
w0 = 500.0
gamma0 = 5.0
band_width = 200.0       # range of the sum frequency of the final pairs
pair_count = 1200

# --- Cubic matrix element against the frequency shift per zero-point motion
omega_opt, omega_half, phi = 2.6, 1.3, 0.01
q = np.linspace(-10, 10, 801)
dq = q[1] - q[0]


def wavefunctions(omega):
    ground = (omega / np.pi) ** 0.25 * np.exp(-omega * q**2 / 2)
    first = np.sqrt(2 * omega) * q * ground
    second = (2 * omega * q**2 - 1) / np.sqrt(2) * ground
    return ground, first, second


opt0, opt1, _ = wavefunctions(omega_opt)
half0, _, half2 = wavefunctions(omega_half)
# The pair (q,-q) in standing waves c and s: Q_q Q_-q = (c^2 + s^2)/2
pair_state = (np.outer(half2, half0) + np.outer(half0, half2)) / np.sqrt(2)
pair_coordinate = (q[:, None] ** 2 + q[None, :] ** 2) / 2
pair_element = np.sum(pair_state * pair_coordinate * np.outer(half0, half0)) * dq**2
g_quadrature = phi * np.sum(opt0 * q * opt1) * dq * pair_element
step = 1e-3
shift_slope = (np.sqrt(omega_half**2 + phi * step)
               - np.sqrt(omega_half**2 - phi * step)) / (2 * step)
g_from_shift = shift_slope / np.sqrt(2 * omega_opt)
assert np.isclose(g_quadrature, g_from_shift, rtol=1e-6)

# --- Exact dynamics of one optical mode and one thermal pair
OPT_LEVELS, PAIR_LEVELS = 4, 16
g_exact, detuning, time_exact = 0.001, 1.0, 2.5


def lowering(size):
    return np.diag(np.sqrt(np.arange(1, size)), 1)


def exact_propagator(pair_operator):
    """Conserved combinations of the numbers are removed from H."""
    number = np.kron(np.arange(OPT_LEVELS), np.ones(PAIR_LEVELS**2))
    coupling = g_exact * np.kron(lowering(OPT_LEVELS).T, pair_operator)
    energy, vectors = np.linalg.eigh(np.diag(detuning * number)
                                     + coupling + coupling.T)
    return number, (vectors * np.exp(-1j * energy * time_exact)) @ vectors.T


def exact_changes(number, propagator, w1, w2, temperature):
    """Number change from N=0 and N=1, and loss of response amplitude."""
    levels = np.arange(PAIR_LEVELS)
    p1 = np.exp(-KELVIN_PER_CM * w1 / temperature * levels)
    p2 = np.exp(-KELVIN_PER_CM * w2 / temperature * levels)
    weights = np.kron(p1 / p1.sum(), p2 / p2.sum())
    size = PAIR_LEVELS**2
    from0, from1 = propagator[:, :size], propagator[:, size:2 * size]
    change0 = (number @ np.abs(from0) ** 2) @ weights
    change1 = (number @ np.abs(from1) ** 2) @ weights - 1
    lowered = np.zeros_like(from1)
    for level in range(OPT_LEVELS - 1):
        lowered[level * size:(level + 1) * size] = (
            np.sqrt(level + 1) * from1[(level + 1) * size:(level + 2) * size])
    response = np.sum(from0.conj() * lowered, axis=0) @ weights
    return change0, change1, 1 - abs(response)


time_factor = (np.sin(detuning * time_exact / 2) / (detuning / 2)) ** 2
unit_change = g_exact**2 * time_factor
b = lowering(PAIR_LEVELS)
number, propagator = exact_propagator(np.kron(b, b))
for w1, w2 in ((250.0, 250.0), (150.0, 350.0)):
    n1, n2 = bose(w1, 300), bose(w2, 300)
    up, down, amplitude_loss = exact_changes(number, propagator, w1, w2, 300)
    # Tolerance covers the cut in oscillator levels and higher orders in g
    assert np.isclose(up / unit_change, n1 * n2, rtol=2e-3)
    assert np.isclose(-down / unit_change, 1 + n1 + n2 - n1 * n2, rtol=2e-3)
    assert np.isclose(2 * amplitude_loss / unit_change, 1 + n1 + n2, rtol=2e-3)
    assert np.isclose(up / (up - down), bose(w1 + w2, 300), rtol=4e-3)
    if w1 == w2:
        exact_factor = (up - down) / unit_change

number, propagator = exact_propagator(np.kron(b.T, b))
n1, n2 = bose(200, 300), bose(700, 300)
up, down, amplitude_loss = exact_changes(number, propagator, 200, 700, 300)
assert np.isclose((up - down) / unit_change, n1 - n2, rtol=2e-3)
assert np.isclose(up / unit_change, (n1 + 1) * n2, rtol=2e-3)
assert np.isclose(2 * amplitude_loss / unit_change, n1 - n2, rtol=2e-3)


# --- Spectrum of the optical mode coupled to a band of pairs
def band_spectrum(zero_width, temperature):
    """Measured full width at half maximum, and the decaying amplitude."""
    spacing = band_width / pair_count
    offset = (np.arange(pair_count) + 0.5) * spacing - band_width / 2
    if temperature == 0:
        factor = np.ones(pair_count)
    else:
        factor = np.array([net_decay_factor([(w0 + x) / 2] * 2, temperature)
                           for x in offset])
    matrix = np.diag(np.concatenate(([0.0], offset)))
    matrix[0, 1:] = np.sqrt(zero_width * spacing / (2 * np.pi) * factor)
    matrix[1:, 0] = matrix[0, 1:]
    energy, vectors = np.linalg.eigh(matrix)
    times = np.linspace(0, 30, 3001)     # ends before the discrete band recurs
    amplitude = np.exp(-1j * np.outer(times, energy)) @ vectors[0] ** 2
    quadrature = np.full(times.size, times[1])
    quadrature[[0, -1]] /= 2
    freq = np.linspace(-4 * zero_width, 4 * zero_width, 1201)
    spectrum = (np.exp(1j * np.outer(freq, times)) @ (amplitude * quadrature)).real
    peak = np.argmax(spectrum)
    half = spectrum[peak] / 2
    left = np.interp(half, spectrum[:peak + 1], freq[:peak + 1])
    right = np.interp(half, spectrum[peak:][::-1], freq[peak:][::-1])
    return right - left, times, amplitude


weak_widths = {}
for temperature in (0, 300, 700):
    width, times, amplitude = band_spectrum(1.0, temperature)
    weak_widths[temperature] = width
    expected = 1.0 if temperature == 0 else klemens_factor(w0, temperature)
    # A finite band changes the width by about 2*Gamma/(pi*band width)
    assert abs(width / expected - 1) < 0.02
    if temperature == 0:
        assert np.max(np.abs(np.abs(amplitude) ** 2 - np.exp(-times))) < 0.01

# --- Limits and the closed form, against explicit level sums
for temperature in (100, 300, 700):
    summed = net_decay_factor([w0 / 2] * 2, temperature)
    assert np.isclose(summed, 1 / np.tanh(KELVIN_PER_CM * w0 / (4 * temperature)))
    n3 = bose(w0 / 3, temperature)
    assert np.isclose(net_decay_factor([w0 / 3] * 3, temperature),
                      1 + 3 * n3 + 3 * n3**2)
y = KELVIN_PER_CM * w0 / (4 * 3000)
hot = net_decay_factor([w0 / 2] * 2, 3000)
assert np.isclose(hot * y - 1, y**2 / 3, rtol=0.01)
cold = net_decay_factor([w0 / 2] * 2, 60)
assert np.isclose((cold - 1) / 2, np.exp(-KELVIN_PER_CM * w0 / 120), rtol=0.01)

# --- Worked example
print(f"Optical frequency w0 (rough, HfO2 regime): {w0:.0f} cm^-1")
print(f"Frequency of each final phonon: {w0 / 2:.0f} cm^-1")
print(f"Zero-temperature width Gamma0 (rough): {gamma0:.1f} cm^-1")
print(f"hc/k: {KELVIN_PER_CM:.5f} K per cm^-1")
print(f"Assumed width of pair band: {band_width:.0f} cm^-1")
print(f"Root-sum-square pair coupling: "
      f"{np.sqrt(gamma0 * band_width / (2 * np.pi)):.2f} cm^-1")
print("T (K) | n(w0/2) | factor | Gamma (cm^-1) | lifetime 1/rate (ps)")
for temperature in (10, 100, 200, 300, 400, 700):
    factor = klemens_factor(w0, temperature)
    lifetime = 1e12 / (2 * np.pi * const.c * 100 * gamma0 * factor)
    print(f"{temperature:4d} | {bose(w0 / 2, temperature):.4f} | {factor:.4f} | "
          f"{gamma0 * factor:.2f} | {lifetime:.3f}")
print(f"Factor at 300 K from exact one-pair dynamics: {exact_factor:.4f}")
for temperature, width in weak_widths.items():
    print(f"Band model, Gamma0 = 1 cm^-1, {temperature} K: FWHM {width:.4f} cm^-1")

for temperature in (300, 700):
    factor = klemens_factor(w0, temperature)
    n_half = bose(w0 / 2, temperature)
    print(f"--- At {temperature} K ---")
    print(f"Stimulated decay (n+1)^2: {(n_half + 1) ** 2:.4f}")
    print(f"Recombination n^2: {n_half**2:.4f}")
    print(f"Hot-limit factor 4kT/(hbar w0): "
          f"{4 * temperature / (KELVIN_PER_CM * w0):.4f}")
    unequal = 1 + bose(150, temperature) + bose(350, temperature)
    print(f"Width if split 150+350 cm^-1: {gamma0 * unequal:.2f} cm^-1 "
          f"({100 * (unequal / factor - 1):+.1f} %)")
    difference = bose(200, temperature) - bose(700, temperature)
    print(f"Up-conversion 500+200->700, weight Gamma0: "
          f"{gamma0 * difference:.2f} cm^-1")
    n3 = bose(w0 / 3, temperature)
    print(f"Four-phonon decay, 5 % of Gamma0 at T=0: "
          f"{0.05 * gamma0 * (1 + 3 * n3 + 3 * n3**2):.2f} cm^-1")
    softened = klemens_factor(0.98 * w0, temperature)
    print(f"Effect of 2 % softening: {100 * (softened / factor - 1):+.2f} %")
    finite_band, _, _ = band_spectrum(gamma0, temperature)
    print(f"Width with finite pair band: {finite_band:.2f} cm^-1 "
          f"({100 * (finite_band / (gamma0 * factor) - 1):+.1f} %)")
    disorder = 5.0
    ratio = (gamma0 * factor + disorder) / (gamma0 + disorder)
    print(f"Gamma(T)/Gamma(0) with {disorder:.0f} cm^-1 Lorentzian disorder: "
          f"{ratio:.3f}")

print("no test failed")
```

It prints:

```
Optical frequency w0 (rough, HfO2 regime): 500 cm^-1
Frequency of each final phonon: 250 cm^-1
Zero-temperature width Gamma0 (rough): 5.0 cm^-1
hc/k: 1.43878 K per cm^-1
Assumed width of pair band: 200 cm^-1
Root-sum-square pair coupling: 12.62 cm^-1
T (K) | n(w0/2) | factor | Gamma (cm^-1) | lifetime 1/rate (ps)
  10 | 0.0000 | 1.0000 | 5.00 | 1.062
 100 | 0.0282 | 1.0564 | 5.28 | 1.005
 200 | 0.1984 | 1.3968 | 6.98 | 0.760
 300 | 0.4316 | 1.8633 | 9.32 | 0.570
 400 | 0.6860 | 2.3720 | 11.86 | 0.448
 700 | 1.4887 | 3.9775 | 19.89 | 0.267
Factor at 300 K from exact one-pair dynamics: 1.8633
Band model, Gamma0 = 1 cm^-1, 0 K: FWHM 1.0032 cm^-1
Band model, Gamma0 = 1 cm^-1, 300 K: FWHM 1.8737 cm^-1
Band model, Gamma0 = 1 cm^-1, 700 K: FWHM 4.0244 cm^-1
--- At 300 K ---
Stimulated decay (n+1)^2: 2.0496
Recombination n^2: 0.1863
Hot-limit factor 4kT/(hbar w0): 1.6681
Width if split 150+350 cm^-1: 10.89 cm^-1 (+16.9 %)
Up-conversion 500+200->700, weight Gamma0: 2.93 cm^-1
Four-phonon decay, 5 % of Gamma0 at T=0: 1.36 cm^-1
Effect of 2 % softening: +1.63 %
Width with finite pair band: 9.58 cm^-1 (+2.9 %)
Gamma(T)/Gamma(0) with 5 cm^-1 Lorentzian disorder: 1.432
--- At 700 K ---
Stimulated decay (n+1)^2: 6.1938
Recombination n^2: 2.2163
Hot-limit factor 4kT/(hbar w0): 3.8922
Width if split 150+350 cm^-1: 23.59 cm^-1 (+18.6 %)
Up-conversion 500+200->700, weight Gamma0: 8.28 cm^-1
Four-phonon decay, 5 % of Gamma0 at T=0: 6.58 cm^-1
Effect of 2 % softening: +1.95 %
Width with finite pair band: 21.11 cm^-1 (+6.2 %)
Gamma(T)/Gamma(0) with 5 cm^-1 Lorentzian disorder: 2.489
no test failed
```
